# Scale Length of a Double-Gate Film with Unequal Insulators

## Result

A semiconductor film of thickness \(t_s\) and permittivity \(\epsilon_s\) lies between a front insulator \((t_1,\epsilon_1)\) and a back insulator \((t_2,\epsilon_2)\). Each insulator is covered by a gate. The channel runs along \(x\), and \(y\) crosses the layers.

**Theorem.** Under assumptions A1–A4 below, disturbances of the potential made by source and drain are sums of terms \(e^{\pm kx}\varphi(y)\), where \(k>0\) satisfies

\[
\tan(kt_s)\,(1-T_1T_2)+T_1+T_2=0,\qquad T_i=\frac{\epsilon_s}{\epsilon_i}\tan(kt_i). \tag{1}
\]

At poles of the tangents, (1) is replaced by its pole-free form (4). The roots form a sequence \(k_1<k_2<\dots\), and the scale length is \(\lambda=\pi/k_1\). If both insulators have thickness \(t_i\) and permittivity \(\epsilon_i\), then \(k_1\) is the smallest positive root of the even-mode condition

\[
\tan\frac{kt_s}{2}\,\tan(kt_i)=\frac{\epsilon_i}{\epsilon_s}. \tag{2}
\]

In this convention the slowest-decaying term falls by a factor \(e\) over \(1/k_1=\lambda/\pi\), not over \(\lambda\).

## Assumptions and the linear problem

- A1. Each layer is uniform, with a positive isotropic permittivity.
- A2. The gates are equipotentials along the whole channel, \(0<x<L\).
- A3. Fixed charge, in the layers or at their interfaces, does not depend on \(x\).
- A4. Mobile charge is negligible, as in the subthreshold regime.

Let \(V_\infty(y)\) be the potential of an infinitely long channel with the same gate voltages and fixed charge, and let \(u=V-V_\infty\). Both potentials obey Poisson's equation with the same charge, so subtraction leaves

\[
\nabla\cdot(\epsilon\nabla u)=0 ,
\]

with \(u=0\) on both gates and with \(u\) and \(\epsilon\,\partial_yu\) continuous at the interfaces. Unequal gate voltages change \(V_\infty\) but not this problem. The condition is exact for this linear problem; it assumes no parabolic profile.

Put \(y=0\) at the front face of the film. The gates are then at \(y=-t_1\) and \(y=t_s+t_2\). Inserting \(u=e^{\pm kx}\varphi(y)\) gives

\[
(\epsilon\varphi')'+k^2\epsilon\varphi=0,\qquad \varphi=0\ \text{at the gates}. \tag{3}
\]

**Lemma 1.** Every \(k^2\) is real and positive, and modes with different \(k^2\) are orthogonal with weight \(\epsilon\).

*Proof.* Multiply (3) by \(\varphi^*\) and integrate by parts. The boundary terms vanish at the gates and cancel at the interfaces, so \(\int\epsilon|\varphi'|^2dy=k^2\int\epsilon|\varphi|^2dy\). The left side is positive, because a constant \(\varphi\) that vanishes at a gate is zero. For two real modes the same step gives \(\int\epsilon\varphi_m'\varphi_n'\,dy=k_n^2\int\epsilon\varphi_m\varphi_n\,dy\), and also the same with \(k_m^2\) on the right. Subtracting, \((k_n^2-k_m^2)\int\epsilon\varphi_m\varphi_n\,dy=0\). ∎

## The matching condition

**Lemma 2.** With \(s_i=\sin kt_i\) and \(c_i=\cos kt_i\), a nonzero mode exists for \(k>0\) if and only if

\[
\begin{aligned}
F(k)={}&\sin(kt_s)\,[\epsilon_1\epsilon_2c_1c_2-\epsilon_s^2s_1s_2]\\
&+\epsilon_s\cos(kt_s)\,[\epsilon_2s_1c_2+\epsilon_1c_1s_2]=0 .
\end{aligned}\tag{4}
\]

*Proof.* The solutions that vanish at the gates are \(A\sin k(y+t_1)\) in front and \(B\sin k(t_s+t_2-y)\) behind. In the film, \(\varphi=C\cos ky+D\sin ky\). Continuity at \(y=0\) gives

\[
C=As_1,\qquad \epsilon_sD=\epsilon_1Ac_1 ,
\]

after a common factor \(k\) is cancelled. At \(y=t_s\), with \(S=\sin kt_s\) and \(Q=\cos kt_s\),

\[
CQ+DS=Bs_2,\qquad \epsilon_s(-CS+DQ)=-\epsilon_2Bc_2 .
\]

The last minus sign appears because the back sine falls towards its gate. Substituting \(C\) and \(D\),

\[
\begin{aligned}
A\,(s_1Q+\epsilon_1c_1S/\epsilon_s)-Bs_2&=0,\\
A\,(-\epsilon_ss_1S+\epsilon_1c_1Q)+B\epsilon_2c_2&=0 .
\end{aligned}
\]

A nonzero pair \((A,B)\) requires a vanishing determinant:

\[
\epsilon_2c_2\Big(s_1Q+\frac{\epsilon_1c_1S}{\epsilon_s}\Big)+s_2(\epsilon_1c_1Q-\epsilon_ss_1S)=0 .
\]

Multiplication by \(\epsilon_s\) and collection of \(S\) and \(Q\) give (4). ∎

Where no cosine vanishes, division of (4) by \(\epsilon_1\epsilon_2c_1c_2\cos kt_s\) gives (1).

## Counting the roots

Let \(r_i=\epsilon_s/\epsilon_i\), \(x_i=kt_i\), and \(\rho_i=\sqrt{\cos^2x_i+r_i^2\sin^2x_i}>0\). Define a continuous angle \(\theta_i\), zero at \(k=0\), by

\[
\cos\theta_i=\frac{\cos x_i}{\rho_i},\qquad \sin\theta_i=\frac{r_i\sin x_i}{\rho_i}. \tag{5}
\]

Thus \(\tan\theta_i=T_i\). The subtraction formulas give

\[
\sin(\theta_i-x_i)=\frac{(r_i-1)\sin x_i\cos x_i}{\rho_i},\quad
\cos(\theta_i-x_i)=\frac{\cos^2x_i+r_i\sin^2x_i}{\rho_i}.
\]

The second is positive, so \(|\theta_i-x_i|<\pi/2\), and the branch is given explicitly by

\[
\theta_i=x_i+\arctan\frac{(r_i-1)\sin x_i\cos x_i}{\cos^2x_i+r_i\sin^2x_i}.
\]

**Lemma 3.** Let \(\Theta(k)=kt_s+\theta_1+\theta_2\). The roots are given by \(\Theta(k_n)=n\pi\), with exactly one root for each \(n=1,2,\dots\)

*Proof.* Substitute \(\cos x_i=\rho_i\cos\theta_i\) and \(r_i\sin x_i=\rho_i\sin\theta_i\) in (4). The first bracket becomes \(\epsilon_1\epsilon_2\rho_1\rho_2\cos(\theta_1+\theta_2)\). The second, with its factor \(\epsilon_s\), becomes \(\epsilon_1\epsilon_2\rho_1\rho_2\sin(\theta_1+\theta_2)\). Hence

\[
F(k)=\epsilon_1\epsilon_2\rho_1\rho_2\sin\Theta(k),
\]

and \(F=0\) exactly when \(\Theta=n\pi\). Differentiating \(\tan\theta_i=r_i\tan x_i\),

\[
\frac{d\theta_i}{dk}=r_it_i\frac{\cos^2\theta_i}{\cos^2x_i}=\frac{r_it_i}{\rho_i^2}>0 ,
\]

which extends by continuity to \(\cos x_i=0\). So \(\Theta\) rises strictly from zero, and without limit because \(kt_s\) does. It meets each \(n\pi\) once. The value \(n=0\) belongs to \(k=0\), which Lemma 1 excludes. ∎

Lemmas 2 and 3 prove the condition on \(k\) and identify \(k_1\) as the root with \(n=1\). That every disturbance is a sum of such terms follows from the completeness of the modes, shown in the section on barrier lowering.

As a check, a finite-element solution of (3) gave the first five roots of eight stacks: the device below, a uniform stack, and six random stacks with thicknesses between 0.5 and 9 nm and relative permittivities between 2 and 40. The largest relative difference from the roots of \(\Theta=n\pi\) was \(5.7\times10^{-5}\).

## The symmetric limit

For equal insulators write \(\theta_1=\theta_2=\theta\). Then \(\theta=n\pi/2-kt_s/2\). In the film the mode is \(\sin(ky+\theta)\), because \(D/C=\cot\theta_1\). Its phase at mid-film is \(kt_s/2+\theta=n\pi/2\). For odd \(n\) this is an extremum, so the mode is even about the centre; for even \(n\) it is a node, and the mode is odd. Taking the tangent of \(\theta\),

\[
\begin{aligned}
n\ \text{odd}:&\quad \frac{\epsilon_s}{\epsilon_i}\tan(kt_i)=\cot\frac{kt_s}{2},\\
n\ \text{even}:&\quad \frac{\epsilon_s}{\epsilon_i}\tan(kt_i)=-\tan\frac{kt_s}{2}.
\end{aligned}
\]

The first line is (2). The same split follows from (4) with \(h=kt_s/2\), \(\sin kt_s=2\sin h\cos h\) and \(\cos kt_s=\cos^2h-\sin^2h\):

\[
F=2(\epsilon_ic\cos h-\epsilon_ss\sin h)(\epsilon_ic\sin h+\epsilon_ss\cos h),
\]

where \(s=\sin kt_i\) and \(c=\cos kt_i\). For \(n=1\) both \(\theta\) and \(kt_s/2\) are positive and sum to \(\pi/2\), so \(kt_i\) and \(kt_s/2\) lie between 0 and \(\pi/2\). There the left side of (2) increases from zero without limit as the first pole is approached, so \(k_1\) is its smallest positive root. This proves the symmetric part of the theorem.

## Limits

**Equal permittivities.** With \(r_i=1\), \(\theta_i=x_i\) and \(\lambda=t_1+t_s+t_2\). The lowest mode is half a sine wave between the gates.

**Thin insulators.** If \(x_i\) and \(r_ix_i\) are small, then \(T_i\simeq r_i(x_i+x_i^3/3)\), and \(\arctan T_i\simeq T_i-T_i^3/3\) gives

\[
\theta_i\simeq r_ix_i+\tfrac13r_i(1-r_i^2)x_i^3 .
\]

Put this in \(\Theta=\pi\), divide by \(k\), and set \(k\simeq\pi/\lambda_0\) in the correction:

\[
\lambda\simeq\lambda_0+\frac{\pi^2}{3\lambda_0^2}\sum_i r_i(1-r_i^2)t_i^3,\qquad
\lambda_0=t_s+\sum_i\frac{\epsilon_s}{\epsilon_i}t_i .
\]

At leading order an insulator enters through \(t_i/\epsilon_i\) alone. The correction breaks that rule: the term of insulator \(i\) is positive if \(\epsilon_i>\epsilon_s\) and negative if \(\epsilon_i<\epsilon_s\).

**Nearly uniform film potential.** If \(T_i\gg1\) while \(x_i\ll1\), then \(\theta_i\simeq\pi/2-1/T_i\), and \(\Theta=\pi\) gives \(kt_s\simeq1/T_1+1/T_2\). With \(T_i\simeq\epsilon_skt_i/\epsilon_i\),

\[
\frac1{k_1^2}\simeq\frac{\epsilon_st_s}{\epsilon_1/t_1+\epsilon_2/t_2}.
\]

For equal insulators the decay length is \(\sqrt{\epsilon_st_st_i/(2\epsilon_i)}\), which also follows from (2) for small arguments.

## From scale length to barrier lowering

The root fixes the decay; the end faces fix the amplitude. Normalize \(\varphi_n\) to \(\sin(ky+\theta_1)\) in the film. By (5), continuity makes its insulator parts \((r_1/\rho_1)\sin k(y+t_1)\) and \((-1)^{n+1}(r_2/\rho_2)\sin k(t_s+t_2-y)\).

**Lemma 4.** \(N_n=\int\epsilon\varphi_n^2\,dy=\tfrac12\epsilon_s\Theta'(k_n)\).

*Proof.* Since \(\epsilon_ir_i^2=\epsilon_sr_i\), insulator \(i\) contributes

\[
\frac{\epsilon_sr_i}{\rho_i^2}\Big(\frac{t_i}{2}-\frac{\sin2x_i}{4k}\Big).
\]

At the back face \(2(kt_s+\theta_1)=2n\pi-2\theta_2\), so the film contributes

\[
\epsilon_s\Big(\frac{t_s}{2}+\frac{\sin2\theta_1+\sin2\theta_2}{4k}\Big).
\]

By (5), \(\sin2\theta_i=r_i\sin2x_i/\rho_i^2\). The sine terms cancel, leaving \(\tfrac12\epsilon_s(t_s+\sum_ir_it_i/\rho_i^2)\). ∎

Suppose that \(u=u_sg(y)\) at the source and \(u=u_dg(y)\) at the drain, with \(g=1\) in the film and \(g\) linear to zero across each insulator. This is a further assumption, not part of the theorem. The coefficient of \(g\) is \(c_n=\int\epsilon g\varphi_n\,dy/N_n\). Equation (3) and one integration by parts give \(k_n^2\int\epsilon g\varphi_n\,dy=\int\epsilon g'\varphi_n'\,dy\). Since \(g'\) is \(1/t_1\), 0 and \(-1/t_2\) in the three layers,

\[
c_n=\frac{1}{k_n^2N_n}\Big[\frac{\epsilon_1\varphi_n(0)}{t_1}+\frac{\epsilon_2\varphi_n(t_s)}{t_2}\Big].
\]

The modes are complete: with \(R(y)=\int_{-t_1}^y dy'/\epsilon\), problem (3) is inverted by the continuous symmetric kernel \(R(y_<)[1-R(y_>)/R(t_s+t_2)]\), to which the Hilbert–Schmidt theorem applies. Each mode has an amplitude obeying \(a_n''=k_n^2a_n\), so

\[
u=\sum_nc_n\varphi_n(y)\frac{u_s\sinh k_n(L-x)+u_d\sinh k_nx}{\sinh k_nL}.
\]

Write the leading amplitude as \(c_1(\alpha\cosh k_1x+\beta\sinh k_1x)\), with \(\alpha=u_s\) and \(\beta=(u_d-u_s\cosh k_1L)/\sinh k_1L\). Its minimum is \(c_1\sqrt{\alpha^2-\beta^2}\), or

\[
u_{\min}=c_1\frac{\sqrt{2u_su_d\cosh k_1L-u_s^2-u_d^2}}{\sinh k_1L}. \tag{6}
\]

It lies inside the channel if \(u_d<u_s\cosh k_1L\) and \(u_s<u_d\cosh k_1L\). For \(k_1L\gg1\) and comparable \(u_s,u_d\), it is close to \(2c_1\sqrt{u_su_d}\,e^{-k_1L/2}\). If \(V_\infty\) is uniform across the film and \(\varphi_1\) peaks inside the film, where its peak value is 1, a positive \(u_{\min}\) lowers the electron barrier by \(qu_{\min}\) in this leading-mode approximation. Here \(q\) is the elementary charge.

## Worked example

An undoped film has \(t_s=6\) nm and relative permittivity 12. In front are 1.5 nm of SiO2 with permittivity 3.9; behind are 8 nm of an insulator with permittivity 20. The root is \(k_1=0.18006\ \mathrm{nm^{-1}}\), and its phases are

\[
1.0803+0.7056+1.3557=3.1416 .
\]

Thus \(\lambda=17.4\) nm and the decay length is 5.55 nm. The lowest mode peaks at \((\pi/2-0.7056)/0.18006=4.8\) nm below the front face, nearer the back of the film.

The thin-insulator sum is \(\lambda_0=6+4.615+4.8=15.4\) nm. With the front, the film and \(t_2/\epsilon_2\) held fixed, the full condition gives:

| Back permittivity | \(t_2\) (nm) | \(\lambda\) (nm) |
|---:|---:|---:|
| 3.9 | 1.56 | 13.3 |
| 10 | 4 | 14.1 |
| 20 | 8 | 17.4 |
| 40 | 16 | 29.2 |

Replacing the back insulator by its SiO2-equivalent thickness would therefore make \(\lambda\) 24% too small. The trend follows from \(T_2=r_2\tan(kb/r_2)\) with \(b=r_2t_2\) fixed: while \(kt_2<\pi/2\), lowering \(r_2\) raises \(\theta_2\), because \(\tan w/w\) increases with \(w\). The condition \(\Theta=\pi\) is then met at a smaller \(k\). In the last row \(\lambda<2t_2\), so \(k_1t_2>\pi/2\) and the mode peaks inside the back insulator.

With 1.5 nm of SiO2 on both sides, (2) gives \(k_1=0.23852\ \mathrm{nm^{-1}}\) and \(\lambda=13.2\) nm. The first odd root is \(0.606\ \mathrm{nm^{-1}}\). The uniform-film formula gives \(\sqrt{12\times6\times1.5/(2\times3.9)}=3.72\) nm for the decay length, 11% below \(1/k_1=4.19\) nm.

For the asymmetric device let both gates be at the same electrostatic potential, with no fixed charge, so that \(V_\infty\) is constant across the stack. Take \(L=35\) nm and \(u_s=0.40\) V, with \(u_d=u_s+V_D\) at drain bias \(V_D\). Here \(c_1=0.9725\). Equation (6) gives \(u_{\min}=35.26\) mV at \(V_D=0.05\) V and 49.83 mV at 0.50 V. The barrier lowering is

\[
\frac{49.83-35.26}{0.45}\simeq32.4\ \mathrm{mV/V}.
\]

A two-dimensional finite-volume solution gives 32.5 mV/V. These figures describe the saddle of the potential, not the current. A Boltzmann average across the film at 300 K gives about 30 mV/V. A diffusion current also gains from the narrowing of the barrier top with drain bias, and it shifts by the equivalent of about 39 mV/V, not counting its saturation factor \(1-e^{-qV_D/k_BT}\). The second mode matters little at mid-channel: relative to the first, its exponential is smaller by \(e^{-(0.36540-0.18006)\times17.5}\simeq0.04\).

## What real devices change

The back insulator was made physically thick to expose the failure of equivalent thickness. The barrier lowering depends strongly on the potential on the insulator end faces, which in a real device is set by the contacts and spacers. Holding those faces at gate potential gives \(c_1=0.496\); holding them at contact potential gives 1.238. Since (6) is proportional to \(c_1\), the barrier lowering becomes about 17 or 41 mV/V. These are two sample cases, not bounds. They leave \(k_1\) unchanged, provided the layers and gates remain uniform along the channel.

Mobile charge was sized at zero drain bias by a nonlinear two-dimensional solution with Boltzmann electrons, a rough density-of-states mass of 1.1 electron masses, and the Fermi level at the source band edge. On a 0.25 nm mesh the minimum of \(u\) moves from 33.35 mV to 33.10 mV at 300 K and 32.63 mV at 400 K. A finer mesh lowers each of the three values by 0.02–0.03 mV, so their last digit is not converged; the shifts, about 0.25 and 0.7 mV, remain. The decay constant of the lowest-mode component at mid-channel, at 300 K, is \(0.180\ \mathrm{nm^{-1}}\), unchanged to three figures. At the source edge Fermi statistics would reduce the Boltzmann density by a factor 0.765. These small shifts belong to a 0.40 eV long-channel barrier; above threshold electrons fill the channel, A4 fails, and no constant \(k_1\) is guaranteed.

The remaining estimates use rough masses, in electron masses, of 0.2 along the channel, 0.9 across it and 0.5 in SiO2.

- **Source–drain tunnelling.** The barrier top has \(\hbar\omega=\hbar k_1\sqrt{qu_{\min}/m}=24.8\) meV at \(V_D=0.50\) V. Averaging the parabolic-barrier transmission \([1+e^{-2\pi E/\hbar\omega}]^{-1}\) over a Boltzmann distribution multiplies the thermal current by \(z/\sin z\), with \(z=\hbar\omega/2k_BT\). This is a 4% increase at 300 K.
- **Confinement.** The lowest level of a hard-walled film is raised by \(\hbar^2\pi^2/(2mt_s^2)=11.6\) meV. This shifts the threshold but does not enter (3). It also makes the barrier lowering in this example about 6% smaller, because the lowest level follows an average of \(u\) across the film, not its peak.
- **Gate insulator.** At the drain end the SiO2 field is \(0.90\ \mathrm V/1.5\ \mathrm{nm}=6\) MV/cm, against a rough breakdown field of 10 MV/cm. With a rough barrier of 3.1 eV above the electron energy at the gate side, falling to 2.2 eV at the film side, the WKB transmission there is \(2\times10^{-8}\); a barrier 0.4 eV higher gives \(6\times10^{-9}\). The thermal factor over the channel barrier is \(1.3\times10^{-6}\). Their ratio is not a ratio of currents, since the areas and electron supplies differ.

The full numerical output follows.

## Numbers as computed

```
film: thickness 6.0 nm, relative permittivity 12.0
front SiO2: 1.5 nm, relative permittivity 3.9
back insulator: 8.0 nm, relative permittivity 20.0
channel length: 35.0 nm
largest relative root error vs finite elements: 5.7e-05
k1: 0.18006 1/nm
phases k1*ts, theta1, theta2: 1.0803, 0.7056, 1.3557 rad
T1, T2 at k1: 0.8518, 4.5770
scale length pi/k1: 17.448 nm
decay length 1/k1: 5.554 nm
second root k2: 0.36540 1/nm
thin-insulator sum lambda0: 15.415 nm
physical stack height: 15.5 nm
back insulator at fixed t2/e2 (permittivity, nm, scale length nm):
  3.9, 1.56, 13.283
  10.0, 4.00, 14.058
  20.0, 8.00, 17.448
  40.0, 16.00, 29.238
symmetric SiO2 device, even-mode k: 0.23852 1/nm
symmetric SiO2 device, scale length: 13.171 nm
symmetric SiO2 device, first odd k: 0.60620 1/nm
leakiest depth below front film face: 4.805 nm
leading amplitude c1, linear insulator faces: 0.9725
c1, insulator faces at gate potential: 0.4961
c1, insulator faces at contact potential: 1.2378
source potential above long-channel film: 0.40 V
drain biases compared: 0.05 and 0.50 V
2D vs 40-mode series, largest relative error: 7.1e-04
minimum u at low, high drain bias: 35.26, 49.83 mV
same at high drain bias, 2D: 50.01 mV
drain-induced lowering, leading mode: 32.39 mV/V
drain-induced lowering, 2D: 32.51 mV/V
zero drain bias, minimum u without electrons: 33.35 mV
  with electrons at 300 K: 33.10 mV
  with electrons at 400 K: 32.63 mV
  central decay constant with electrons, 300 K: 0.18003 1/nm
rough masses (density, along, across, SiO2): 1.1, 0.2, 0.9, 0.5 m_e
Fermi/Boltzmann density ratio at source edge: 0.765
thermal energy at 300 K: 25.85 meV
barrier-top quantum hbar*omega: 24.81 meV
source-drain tunnelling gain at 300 K: 1.0394
confinement energy of film: 11.61 meV
SiO2 field at drain end: 6.00 MV/cm
rough SiO2 breakdown field: 10 MV/cm
rough SiO2 tunnel barrier: 3.1 eV
WKB gate transmission at drain end: 2.1e-08
thermal factor over channel barrier: 1.3e-06
```
